# Coexisting metallic and insulating domains: a two-node model of the Bruggeman equation

## 1. Premises and conventions

- Body: a model of VO$_2$ in which insulating domains (phase 1, volume fraction $f_1$) coexist with metallic domains (phase 2, fraction $f_2=1-f_1$).
- Each phase is linear and isotropic, with relative permittivity $\varepsilon_1$ or $\varepsilon_2$. The mixture is described by one effective value $\varepsilon$.
- Quasi-static fields: domains are small against the wavelength and the skin depth.
- Sections 2 to 6 take $0<\varepsilon_1<\varepsilon_2$, both real. Section 7 admits a complex $\varepsilon_2$.
- Direct current: replace charge by current and $\varepsilon$ by conductivity $\sigma$. The circuit and field equations of Sections 2 to 6 keep their form, so the formulas of these sections carry over.
- $d$ is the dimension. The main case is $d=3$.

**Statement to be shown.**
$$\sum_i f_i\,\frac{\varepsilon_i-\varepsilon}{\varepsilon_i+(d-1)\varepsilon}=0,\qquad f_c=\frac1d .$$

## 2. Smallest model: two nodes, three bonds

Join two nodes by $d$ parallel capacitors. A bond filled with permittivity $\varepsilon$ has capacitance $\varepsilon_0\varepsilon a$, where $a$ is a length common to all bonds. Hold the charge $Q$ on the nodes fixed.

**Reference state.** All $d$ bonds carry the effective medium:
$$Q=d\,\varepsilon_0\varepsilon a\,V_0 .$$

**Test state.** One bond is filled with phase $i$, the other $d-1$ keep $\varepsilon$:
$$Q=\varepsilon_0 a\,[\varepsilon_i+(d-1)\varepsilon]\,V_i .$$

Equal charge gives
$$\frac{V_i}{V_0}=\frac{d\,\varepsilon}{\varepsilon_i+(d-1)\varepsilon},\qquad
\frac{V_i-V_0}{V_0}=-\frac{\varepsilon_i-\varepsilon}{\varepsilon_i+(d-1)\varepsilon}.$$

**Closure.** Phase $i$ is drawn with probability $f_i$. The effective medium is defined by the demand that the draw leaves the mean voltage unchanged:
$$f_1V_1+f_2V_2=V_0 .$$
Inserting the voltage change gives the Bruggeman equation. Exchanging the labels 1 and 2 leaves it unchanged, hence the name "symmetric".

**Charge closes too.** The charge balance of the test state reads $\varepsilon_iV_i+(d-1)\varepsilon V_i=d\varepsilon V_0$. Its average is
$$\langle\varepsilon_iV_i\rangle=d\varepsilon V_0-(d-1)\varepsilon V_0=\varepsilon V_0 .$$
So $\varepsilon$ is also the ratio of mean test-bond charge to mean voltage, in units of $\varepsilon_0a$.

## 3. Closed form

Multiply the equation for $d=3$ by both denominators:
$$f_1(\varepsilon_1-\varepsilon)(\varepsilon_2+2\varepsilon)+f_2(\varepsilon_2-\varepsilon)(\varepsilon_1+2\varepsilon)=0 .$$
Collect powers of $\varepsilon$ with $f_1+f_2=1$:
$$2\varepsilon^2-b\,\varepsilon-\varepsilon_1\varepsilon_2=0,\qquad b=(3f_1-1)\varepsilon_1+(3f_2-1)\varepsilon_2 .$$
The product of the roots is $-\varepsilon_1\varepsilon_2/2<0$, so one root is positive:
$$\boxed{\;\varepsilon=\tfrac14\left[b+\sqrt{b^2+8\varepsilon_1\varepsilon_2}\right]\;}$$

For general $d>1$ the same steps give
$$\varepsilon=\frac{b_d+\sqrt{b_d^2+4(d-1)\varepsilon_1\varepsilon_2}}{2(d-1)},\qquad b_d=(df_1-1)\varepsilon_1+(df_2-1)\varepsilon_2 .$$

**Inverse form.** The equation is linear in $f_2$. For $d=3$,
$$f_2=\frac{(\varepsilon-\varepsilon_1)(\varepsilon_2+2\varepsilon)}{3\varepsilon(\varepsilon_2-\varepsilon_1)}
=\frac{2\varepsilon+\varepsilon_2-2\varepsilon_1-\varepsilon_1\varepsilon_2/\varepsilon}{3(\varepsilon_2-\varepsilon_1)} .$$
The last numerator rises with $\varepsilon$. Hence $\varepsilon$ rises steadily with $f_2$, from $\varepsilon_1$ at $f_2=0$ to $\varepsilon_2$ at $f_2=1$.

## 4. Threshold read off the circuit

**Ideal metal, $\varepsilon_2\to\infty$ at fixed $\varepsilon_1$.** Suppose $\varepsilon$ stays finite.

1. A metallic test bond shorts the nodes: $V_2=0$.
2. Closure then requires $V_1=V_0/f_1$.
3. The $d-1$ effective bonds take part of the charge, which caps the voltage on an insulating test bond:
$$\frac{V_1}{V_0}=\frac{d\varepsilon}{\varepsilon_1+(d-1)\varepsilon}<\frac{d}{d-1}.$$
4. Both hold together if $1/f_1<d/(d-1)$, that is
$$f_2<f_c=\frac1d .$$
5. Solving step 2 for $\varepsilon$:
$$\varepsilon=\frac{\varepsilon_1}{1-df_2},\qquad\text{and for } d=3:\quad \varepsilon=\frac{\varepsilon_1}{1-3f_2}.$$

At and above $f_c$ no finite $\varepsilon$ satisfies the closure.

**Ideal insulator, $\sigma_1\to0$ at fixed $\sigma_2$.** Suppose $\sigma$ stays positive.

1. An insulating test bond carries no current, so $V_1=V_0\,d/(d-1)$.
2. Closure fixes the voltage on a metallic test bond:
$$\frac{V_2}{V_0}=\frac{df_2-1}{(d-1)f_2}.$$
3. A positive $\sigma$ needs $V_2>0$, hence $f_2>1/d$.
4. Inserting $V_2/V_0=d\sigma/[\sigma_2+(d-1)\sigma]$ gives
$$\sigma=\sigma_2\,\frac{df_2-1}{d-1},\qquad\text{and for } d=3:\quad \sigma=\sigma_2\,\frac{3f_2-1}{2}.$$

Below $f_c$ the first limit applies to the ratio $\sigma/\sigma_1$, so $\sigma\to\sigma_1/(1-df_2)\to0$.

**Exponents.** Define $\varepsilon\propto(f_c-f_2)^{-s}$ below and $\sigma\propto(f_2-f_c)^{t}$ above the threshold. The two formulas give
$$s=t=1 .$$

## 5. Numbers, and the rounded threshold

Assumed conductivities of the model domains: $\sigma_1$ = 10 S/m and $\sigma_2$ = 10⁵ S/m. Their ratio is $r=\sigma_2/\sigma_1$ = 1.00 × 10⁴. The closed form with $d=3$ gives:

| $f_2$ | $\sigma/\sigma_1$, closed form | $\sigma/\sigma_1$, limiting formula | $V_1/V_0$ | $V_2/V_0$ |
|---|---|---|---|---|
| 0.1 | 1.43 | 1.43 | 1.11 | 4.28 × 10⁻⁴ |
| 0.2 | 2.50 | 2.50 | 1.25 | 7.49 × 10⁻⁴ |
| 1/3 | 71.0 | 70.7 | 1.49 | 0.0210 |
| 0.5 | 2500 | 2500 | 1.50 | 0.500 |
| 0.8 | 7000 | 7000 | 1.50 | 0.875 |

Limiting formulas used:

- $f_2<1/3$: $\;1/(1-3f_2)$
- $f_2=1/3$: $\;\sqrt{r/2}$, derived below
- $f_2>1/3$: $\;r(3f_2-1)/2$

In all five rows the two conductivity columns agree to 1 %.

**At the threshold.** With $f_2=1/3$ one has $b=\sigma_1$, so
$$\sigma=\tfrac14\left[\sigma_1+\sqrt{\sigma_1^2+8\sigma_1\sigma_2}\right]\to\sqrt{\sigma_1\sigma_2/2}\qquad(r\to\infty).$$

**Width of the crossover.** A finite ratio $r$ removes the singularity. Measure the distance from threshold as
$$f_2=\tfrac13+u\sqrt{\sigma_1/\sigma_2}.$$
At fixed $u$ and $r\to\infty$, $b/\sqrt{\sigma_1\sigma_2}\to3u$. Therefore
$$\frac{\sigma}{\sqrt{\sigma_1\sigma_2}}\to\frac{3u+\sqrt{9u^2+8}}{4}.$$

- For $u\to+\infty$ the right side tends to $3u/2$, which is the metallic branch.
- For $u\to-\infty$ it tends to $1/(3|u|)$, which is the insulating branch.
- The scale of the crossover in $f_2$ is $\sqrt{\sigma_1/\sigma_2}$ = 0.0100 for the assumed domains.
- At $u=-1$ and $u=+1$ the limiting function equals 0.281 and 1.78.

## 6. Comparison with the general statement

**Grain in a continuum.** Put a sphere of phase $i$ and radius $R$ into the effective medium, with uniform far field $E_0$. The potentials are
$$\phi_{\rm in}=-E_i\,r\cos\theta,\qquad \phi_{\rm out}=-E_0\,r\cos\theta+\frac{B\cos\theta}{r^2}.$$
Continuity of the potential and of the normal displacement at $r=R$:
$$E_i=E_0-\frac{B}{R^3},\qquad \varepsilon_iE_i=\varepsilon\left(E_0+\frac{2B}{R^3}\right).$$
Eliminating $B$:
$$\frac{E_i}{E_0}=\frac{3\varepsilon}{\varepsilon_i+2\varepsilon}.$$

This is the voltage ratio $V_i/V_0$ of the circuit with $d=3$. The dictionary:

| Circuit | Continuum |
|---|---|
| test bond | spherical grain |
| two effective bonds | medium around the grain |
| fixed charge $Q$ | fixed far field $E_0$ |
| $\langle V_i\rangle=V_0$ | $\langle E_i\rangle=E_0$ |

The circuit and the general three-dimensional statement therefore give the same equation, the same closed form and the same threshold. The shared premises are a spherical grain, a uniform effective surrounding, and closure on the mean field.

**A network that supplies the effective bonds.** Take $2d$ nodes and join every pair by a bond of conductance $g$. Apply a voltage between two nodes.

1. By symmetry the other $2d-2$ nodes sit at the midpoint potential, so no current flows among them.
2. Each of them provides a path of two bonds in series, with conductance $g/2$.
3. All paths other than the direct bond add up to $(2d-2)g/2=(d-1)g$.

For $d=3$ this is a network of six nodes and 15 bonds. Replace its direct bond by $g_i$: the conductance between the two nodes becomes $g_i+2g$, as in the two-node circuit.

**Dilute limit.** For small $f_2$ set $\varepsilon=\varepsilon_1+\delta$ and keep first order:
$$-\frac{\delta}{3\varepsilon_1}+f_2\,\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2+2\varepsilon_1}=0
\;\Rightarrow\;
\varepsilon=\varepsilon_1+3f_2\varepsilon_1\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2+2\varepsilon_1}+O(f_2^2).$$
To this order each metallic grain polarises as if it were alone in the insulating phase.

## 7. Interfacial polarisation below threshold

**Convention.** Time factor $e^{-i\omega t}$, so absorption means $\operatorname{Im}\varepsilon>0$. The insulating domains are taken as lossless here, $\sigma_1=0$, with real $\varepsilon_1$. The metallic domains have
$$\varepsilon_2=\kappa_2+\frac{i\sigma_2}{\varepsilon_0\omega}.$$

**Choice of root.** For $0<f_2<1$ the quadratic has no real root:

1. For real $\varepsilon$ its imaginary part vanishes if $(1-3f_2)\varepsilon=\varepsilon_1$.
2. Its real part then requires $2\varepsilon=(2-3f_2)\varepsilon_1$.
3. Together these give $(2-3f_2)(1-3f_2)=2$, that is $f_2=0$ or $f_2=1$.

So no root crosses the real axis as $f_2$ varies between 0 and 1. Near $f_2=0$ one root lies close to $-\varepsilon_2/2$, in the lower half-plane. Near $f_2=1$ one lies close to $\varepsilon_2$, in the upper. Hence each half-plane holds one root throughout, and the root with $\operatorname{Im}\varepsilon>0$ is the physical one.

**Low frequency, $f_2<1/3$.** Let $p=1-3f_2$. Then $b=(1+p)\varepsilon_1-p\varepsilon_2$, and dividing the quadratic by $\varepsilon_2$ gives
$$p\,\varepsilon-\varepsilon_1=\frac{(1+p)\varepsilon_1\varepsilon-2\varepsilon^2}{\varepsilon_2}.$$
Insert $\varepsilon=\varepsilon_1/p$ on the right and use $(1-p)(2+p)=9f_1f_2$:
$$\varepsilon=\frac{\varepsilon_1}{p}-\frac{9f_1f_2}{p^3}\,\frac{\varepsilon_1^2}{\varepsilon_2}+O(\varepsilon_2^{-2}).$$
As $\omega\to0$, $-1/\varepsilon_2\to i\varepsilon_0\omega/\sigma_2$. Therefore
$$\operatorname{Re}\varepsilon\to\frac{\varepsilon_1}{1-3f_2},\qquad
\operatorname{Im}\varepsilon\simeq\frac{9f_1f_2}{(1-3f_2)^3}\,\frac{\varepsilon_1^2\varepsilon_0\omega}{\sigma_2}.$$

Charge on the domain walls screens the metallic interiors and raises the static permittivity. The leading loss is linear in $\omega$, and its prefactor grows as $(1-3f_2)^{-3}$ towards the threshold.

**Numbers.** Assumed: $\varepsilon_1=\kappa_2$ = 30. Take $f_2$ = 0.2, the $\sigma_2$ of Section 5, and a frequency $\omega/2\pi$ = 10¹¹ s$^{-1}$.

- Closed form: $\operatorname{Re}\varepsilon$ = 75.0, $\operatorname{Im}\varepsilon$ = 1.12.
- Low-frequency formulas: 75.0 and 1.13.

Each pair agrees to 1 %.

## 8. Problems with solutions

**1. Fraction for a target conductivity.** Which $f_2$ gives $\sigma$ = 1000 S/m with the domains of Section 5 and $d=3$?

*Solution.* The inverse form gives
$$f_2=\frac{(\sigma-\sigma_1)(\sigma_2+2\sigma)}{3\sigma(\sigma_2-\sigma_1)},$$
which is 0.3366. This lies just above 1/3, within one crossover scale $\sqrt{\sigma_1/\sigma_2}$ of it.

**2. Columnar domains.** In a model film, domains are cylinders that span the thickness, and the field lies in the plane. Find the threshold and the conductivity at $f_2=1/2$.

*Solution.* The fields vary in two directions, so $d=2$ and $f_c=1/2$. There $b_2=0$, and
$$\sigma=\sqrt{\sigma_1\sigma_2},$$
which is 1000 S/m. At the same fraction the closed form with $d=3$ gives 2.50 × 10⁴ S/m, which is larger because $f_2=1/2$ lies above the three-dimensional threshold.

**3. Voltages at the threshold.** For $d=3$, $f_2=1/3$ and $r\to\infty$, find $V_1/V_0$ and $V_2/V_0$.

*Solution.* Here $\sigma/\sigma_1\to\infty$ and $\sigma/\sigma_2\to0$. The voltage ratios tend to 3/2 and 0. Their mean is $\tfrac23\cdot\tfrac32+\tfrac13\cdot0=1$, as the closure demands.